# Counting tetragonal domain states in hafnia: axes and translational variants: test program

```python
"""Domain states of HfO2 for Fm-3m -> P4_2/nmc.
Result under test: number of states = |G:H| = 3 axes * 2 translational variants = 6.
G: parent group, H: symmetry group of one tetragonal state, M: group keeping the
axis and all parent translations. Operations are counted modulo the cubic cell.
Sites and translations are integers in quarters of the cubic cell edge.
A state = (set of (oxygen site, shift direction), diagonal of the strain pattern).
"""
from itertools import permutations, product, combinations
import numpy as np
from scipy import constants as const

# Fluorite structure and brute-force search for its symmetry operations
hf_sites = {(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)}
o_sites = set(product((1, 3), repeat=3))
identity = ((1, 0, 0), (0, 1, 0), (0, 0, 1))
inversion = ((-1, 0, 0), (0, -1, 0), (0, 0, -1))


def rotate(R, v):
    return tuple(sum(R[i][j] * v[j] for j in range(3)) for i in range(3))


def move(R, t, site):
    return tuple((x + s) % 4 for x, s in zip(rotate(R, site), t))


rotations = []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        rotations.append(tuple(tuple(signs[i] if j == perm[i] else 0
                                     for j in range(3)) for i in range(3)))
G = [(R, t) for R in rotations for t in product(range(4), repeat=3)
     if {move(R, t, s) for s in hf_sites} == hf_sites
     and {move(R, t, s) for s in o_sites} == o_sites]
parent_translations = [t for R, t in G if R == identity]
assert len(G) == 192 and len(parent_translations) == 4

# One tetragonal state: checkerboard of oxygen columns shifted along z
pattern = frozenset((s, (0, 0, (-1) ** ((s[0] - 1) // 2 + (s[1] - 1) // 2)))
                    for s in o_sites)
reference = (pattern, (0, 0, 1))


def transform(op, state):
    R, t = op
    shifts = frozenset((move(R, t, s), rotate(R, u)) for s, u in state[0])
    strain = np.array(R) @ np.diag(state[1]) @ np.array(R).T
    return shifts, tuple(int(x) for x in np.diag(strain))


states = sorted({transform(g, reference) for g in G},
                key=lambda s: (s[1], sorted(s[0])))
H = [g for g in G if transform(g, reference) == reference]
M = [g for g in G if transform(g, reference)[1] == reference[1]]
H_translations = [t for R, t in H if R == identity]
H_point = {R for R, t in H}
axis_index = len(G) // len(M)
translation_index = len(M) // len(H)
assert len(states) == len(G) // len(H) == axis_index * translation_index == 6
assert axis_index == len({s[1] for s in states}) == 3
assert axis_index == len({R for R, t in G}) // len(H_point)
assert translation_index == len(parent_translations) // len(H_translations) == 2
for axis in {s[1] for s in states}:
    assert sum(s[1] == axis for s in states) == 2


# Space-group elements of H from the intrinsic (screw or glide) translations
def intrinsic(R, order):
    found = set()
    for Q, t in H:
        if Q != R:
            continue
        for cell in product((-1, 0, 1), repeat=3):
            v = tuple(a + 4 * b for a, b in zip(t, cell))
            total = np.zeros(3)
            for _ in range(order):
                total += v
                v = rotate(R, v)
            found.add(tuple(float(x) for x in total / order / 4))
    return found


screw = intrinsic(((0, -1, 0), (1, 0, 0), (0, 0, 1)), 4)
glide_z = intrinsic(((1, 0, 0), (0, 1, 0), (0, 0, -1)), 2)
glide_110 = intrinsic(((0, -1, 0), (-1, 0, 0), (0, 0, 1)), 2)
glide_x = intrinsic(((-1, 0, 0), (0, 1, 0), (0, 0, 1)), 2)
zero = (0.0, 0.0, 0.0)
assert {v[2] % 1 for v in screw} == {0.5}                       # 4_2
assert zero not in glide_z and (0.5, 0.0, 0.0) in glide_z       # n
assert zero in glide_110                                        # m
assert zero not in glide_x and (0.0, 0.0, 0.5) in glide_x       # c
assert set(H_translations) == {(0, 0, 0), (2, 2, 0)}            # primitive lattice

# Action of parent translations compared with the plane-wave phase, k = (0,0,1)/a
reversed_pattern = frozenset((s, tuple(-x for x in u)) for s, u in pattern)
phases = {}
for t in parent_translations:
    image = transform((identity, t), reference)[0]
    assert image in (pattern, reversed_pattern)
    phases[t] = 1 if image == pattern else -1
    assert abs(phases[t] - np.cos(2 * np.pi * t[2] / 4)) < 1e-12


# Mode amplitudes: projection on the checkerboard mode of each axis
def amplitudes(state):
    q = [0, 0, 0]
    for s, u in state[0]:
        for k in range(3):
            i, j = [n for n in range(3) if n != k]
            q[k] += u[k] * (-1) ** ((s[i] + s[j] - 2) // 2)
    return tuple(x // 8 for x in q)


labels = [amplitudes(s) for s in states]
assert set(labels) == {tuple(sg * int(i == k) for i in range(3))
                       for k in range(3) for sg in (1, -1)}

# Pairs, inversion, and control without oxygen shifts
antiphase_pairs = twin_pairs = 0
for s1, s2 in combinations(states, 2):
    linked = any(transform((identity, t), s1) == s2 for t in parent_translations)
    assert linked == (s1[1] == s2[1])
    antiphase_pairs += linked
    twin_pairs += not linked
assert (antiphase_pairs, twin_pairs) == (3, 12)
assert transform((inversion, (0, 0, 0)), reference)[0] == reversed_pattern
inversion_centre = min(tuple(x / 8 for x in t) for R, t in H if R == inversion)
strain_only = {transform(g, (frozenset(), (0, 0, 1))) for g in G}
assert len(strain_only) == 3

# Worked example: rough typical hafnia values, lengths in nm
a, c, d, grain = 0.51, 0.52, 0.025, 10.0
bond_lists = []
for shifts, axis in states:
    edges = np.where(np.array(axis) == 1, c, a)
    for h in hf_sites:
        bonds = []
        for s, u in shifts:
            r = np.array(s) / 4 * edges + d * np.array(u) - np.array(h) / 4 * edges
            r -= edges * np.round(r / edges)
            bonds.append(np.linalg.norm(r))
        bond_lists.append(sorted(bonds))
bond_lists = np.array(bond_lists)
assert np.ptp(bond_lists, axis=0).max() < 1e-12
short, long_ = bond_lists[0, 0], bond_lists[0, -1]
assert np.allclose(bond_lists[0, :4], np.sqrt(a**2 / 8 + (c / 4 - d)**2))
assert np.allclose(bond_lists[0, 4:], np.sqrt(a**2 / 8 + (c / 4 + d)**2))
antiphase_length = np.hypot(a / 2, c / 2)

# Neglected effects: stress, field, surfaces, thermal motion
formula_volume = a * a * c / 4                       # nm^3
formula_units = grain**3 / formula_volume
a_parent = (a * a * c) ** (1 / 3)
stress, field, delta_eps = 1.0, 1.0, 10.0            # GPa, MV/cm, relative
to_meV = 1e3 / const.e
stress_tensor = np.diag([stress, stress, 0]) * 1e9
stress_energy, field_energy = [], []
for shifts, axis in states:
    strain = np.diag(np.where(np.array(axis) == 1, c, a) / a_parent - 1)
    stress_energy.append(-np.sum(stress_tensor * strain)
                         * formula_volume * 1e-27 * to_meV)
    E = np.array([0, 0, field * 1e8])
    field_energy.append(-0.5 * const.epsilon_0 * delta_eps * (E @ np.diag(axis) @ E)
                        * formula_volume * 1e-27 * to_meV)
for energies in (stress_energy, field_energy):
    for s1, s2 in combinations(range(6), 2):
        if states[s1][1] == states[s2][1]:
            assert abs(energies[s1] - energies[s2]) < 1e-12
stress_split, field_split = np.ptp(stress_energy), np.ptp(field_energy)
assert np.isclose(stress_split, stress * 1e9 * (c - a) / a_parent
                  * formula_volume * 1e-27 * to_meV)
surface_share = c / grain                            # half a cell at each of two faces
quantum = 30.0                                       # meV, assumed oscillator energy
omega = quantum / to_meV / const.hbar
oxygen_mass = 15.999 * const.atomic_mass


def thermal_rms(T):
    n = np.arange(2000)
    x = quantum / to_meV / (const.k * T)
    weight = np.exp(-n * x)
    mean = np.sum((n + 0.5) * weight) / weight.sum()
    assert np.isclose(mean, 0.5 / np.tanh(x / 2))
    return np.sqrt(const.hbar * mean / (oxygen_mass * omega)) * 1e9


print("parent operations per cubic cell, |G|:", len(G))
print("operations keeping the axis, |M|:", len(M))
print("operations keeping one state, |H|:", len(H))
print("point operations, parent and tetragonal:", len(rotations), len(H_point))
print("translations per cubic cell, parent and tetragonal:",
      len(parent_translations), len(H_translations))
print("axis factor |G:M|:", axis_index)
print("translational factor |M:H|:", translation_index)
print("distinct domain states found:", len(states))
for t, phase in phases.items():
    print("translation (cubic edges)", tuple(x / 4 for x in t), "pattern sign", phase)
for number, label in enumerate(labels, 1):
    print("state", number, "mode amplitudes / q:", label)
print("antiphase pairs:", antiphase_pairs, " different-axis pairs:", twin_pairs)
print("an inversion centre of the z state (cubic edges):", inversion_centre)
print("states with strain but no oxygen shifts:", len(strain_only))
print(f"input a, c, oxygen shift d: {a:.3f}, {c:.3f}, {d:.3f} nm")
print(f"c/a: {c / a:.4f}")
print(f"four short Hf-O distances: {short:.4f} nm")
print(f"four long Hf-O distances: {long_:.4f} nm")
print(f"antiphase vector length: {antiphase_length:.3f} nm")
print(f"volume per formula unit: {formula_volume:.5f} nm^3")
print(f"grain edge: {grain:.1f} nm, formula units: {formula_units:.0f}")
print(f"input biaxial stress: {stress:.1f} GPa")
print(f"stress splitting of axes: {stress_split:.2f} meV per formula unit")
print(f"stress splitting, whole grain: {stress_split * formula_units / 1e3:.0f} eV")
print(f"input field: {field:.1f} MV/cm, permittivity anisotropy: {delta_eps:.0f}")
print(f"field splitting of axes: {field_split:.3f} meV per formula unit")
print(f"field splitting, whole grain: {field_split * formula_units / 1e3:.2f} eV")
print(f"thermal energy kT at 300 K: {const.k * 300 / const.e:.4f} eV")
print(f"share of grain in two surface layers: {100 * surface_share:.1f} %")
print(f"assumed oxygen oscillator energy: {quantum:.0f} meV")
for T in (300, 2000):
    print(f"oxygen rms thermal shift along one axis at {T} K: {thermal_rms(T):.4f} nm")
print("done: every assertion held")
```

Output:

```
parent operations per cubic cell, |G|: 192
operations keeping the axis, |M|: 64
operations keeping one state, |H|: 32
point operations, parent and tetragonal: 48 16
translations per cubic cell, parent and tetragonal: 4 2
axis factor |G:M|: 3
translational factor |M:H|: 2
distinct domain states found: 6
translation (cubic edges) (0.0, 0.0, 0.0) pattern sign 1
translation (cubic edges) (0.0, 0.5, 0.5) pattern sign -1
translation (cubic edges) (0.5, 0.0, 0.5) pattern sign -1
translation (cubic edges) (0.5, 0.5, 0.0) pattern sign 1
state 1 mode amplitudes / q: (0, 0, -1)
state 2 mode amplitudes / q: (0, 0, 1)
state 3 mode amplitudes / q: (0, -1, 0)
state 4 mode amplitudes / q: (0, 1, 0)
state 5 mode amplitudes / q: (-1, 0, 0)
state 6 mode amplitudes / q: (1, 0, 0)
antiphase pairs: 3  different-axis pairs: 12
an inversion centre of the z state (cubic edges): (0.0, 0.25, 0.25)
states with strain but no oxygen shifts: 3
input a, c, oxygen shift d: 0.510, 0.520, 0.025 nm
c/a: 1.0196
four short Hf-O distances: 0.2087 nm
four long Hf-O distances: 0.2378 nm
antiphase vector length: 0.364 nm
volume per formula unit: 0.03381 nm^3
grain edge: 10.0 nm, formula units: 29574
input biaxial stress: 1.0 GPa
stress splitting of axes: 4.11 meV per formula unit
stress splitting, whole grain: 122 eV
input field: 1.0 MV/cm, permittivity anisotropy: 10
field splitting of axes: 0.093 meV per formula unit
field splitting, whole grain: 2.76 eV
thermal energy kT at 300 K: 0.0259 eV
share of grain in two surface layers: 5.2 %
assumed oxygen oscillator energy: 30 meV
oxygen rms thermal shift along one axis at 300 K: 0.0091 nm
oxygen rms thermal shift along one axis at 2000 K: 0.0224 nm
done: every assertion held
```
